# Density Ratio for a Vanishing Two-Carrier Hall Coefficient: verification in Python

```python
"""Two-carrier Hall effect: the weak-field Hall coefficient
    R_H = (p*mu_h**2 - n*mu_e**2) / (e*(p*mu_h + n*mu_e)**2)
vanishes at p/n = (mu_e/mu_h)**2 when both Hall factors are one.
n, p: electron and hole densities; mu_e, mu_h: drift mobilities;
e: elementary charge; R_H = E_y/(J_x*B_z), positive for holes alone.
The example is an illuminated p-type film with rough silicon-like values.
"""
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import spsolve
from scipy.integrate import solve_ivp, quad
from scipy.optimize import brentq
from scipy.special import gamma
from scipy import constants as const

e = const.e
kB = const.k

# Chosen inputs; material values are rough
mu_e_cm, mu_h_cm = 1400.0, 450.0       # cm2/(V s)
mu_e, mu_h = mu_e_cm * 1e-4, mu_h_cm * 1e-4   # m2/(V s)
temperature = 300.0                     # K
acceptors = 1e15                        # cm^-3
field = 1.0                             # V/cm
B_example = 0.1                         # T
width_cm, thickness_cm = 0.5, 1e-3
lifetime = 1e-6                         # s
b = mu_e / mu_h
null_ratio = b**2


def flight_tensor(sign, mobility, B):
    """Mean velocity per field from free flights with random collision times.
    Time is in units of the collision time; velocity in mobility*field."""
    columns = []
    for E in np.eye(2):
        def rate(s, y):
            vx, vy = y[:2]
            ax = sign * (E[0] + mobility * B * vy)
            ay = sign * (E[1] - mobility * B * vx)
            return [ax, ay, np.exp(-s) * vx, np.exp(-s) * vy]
        run = solve_ivp(rate, (0, 45), np.zeros(4), method="DOP853",
                        rtol=1e-11, atol=1e-13)
        assert run.success
        columns.append(mobility * run.y[2:, -1])
    return np.array(columns).T


def hall_from_tensors(p, n, hole_tensor, electron_tensor, B):
    conductivity = e * (p * hole_tensor - n * electron_tensor)
    return np.linalg.inv(conductivity)[1, 0] / B


def hall_weak(p, n):
    return (p * mu_h**2 - n * mu_e**2) / (e * (p * mu_h + n * mu_e)**2)


def hall_finite(p, n, B):
    cross = (mu_h * mu_e * B)**2
    top = p * mu_h**2 - n * mu_e**2 + (p - n) * cross
    bottom = (p * mu_h + n * mu_e)**2 + (p - n)**2 * cross
    return top / (e * bottom)


# Weak-field coefficient and null from averaged trajectories
B_weak = 0.01
Th = flight_tensor(1, mu_h, B_weak)
Te = flight_tensor(-1, mu_e, B_weak)
density = 1e20                          # m^-3
for ratio in (0.2, 1.0, b, 5.0, 20.0):
    direct = hall_from_tensors(ratio * density, density, Th, Te, B_weak)
    assert np.isclose(direct, hall_weak(ratio * density, density), rtol=1e-4)
flight_null = brentq(lambda r: hall_from_tensors(
    r * density, density, Th, Te, B_weak), 2, 30)
assert np.isclose(flight_null, null_ratio, rtol=1e-5)
assert hall_from_tensors(b * density, density, Th, Te, B_weak) < 0
assert Th[1, 0] < 0 and Te[1, 0] < 0    # both carriers drift to one side
hole_share = flight_null * Th[0, 0] / (flight_null * Th[0, 0] - Te[0, 0])
assert np.isclose(hole_share, b / (1 + b), rtol=1e-5)

# Finite-field law at a field strong enough to expose the correction
B_strong = 5.0
Th5 = flight_tensor(1, mu_h, B_strong)
Te5 = flight_tensor(-1, mu_e, B_strong)
for ratio in (2.0, null_ratio, 20.0):
    direct = hall_from_tensors(ratio * density, density, Th5, Te5, B_strong)
    assert np.isclose(direct, hall_finite(ratio * density, density, B_strong),
                      rtol=1e-7)


def finite_null(B):
    x = (mu_e * B)**2
    return (b**2 + x) / (1 + x)


strong_null = brentq(lambda r: hall_from_tensors(
    r * density, density, Th5, Te5, B_strong), 1.1, 30)
assert np.isclose(strong_null, finite_null(B_strong), rtol=1e-7)


def drift_tensor(sign, mobility_matrix, B):
    cross = np.array([[0.0, B], [-B, 0.0]])
    left = np.eye(2) - sign * mobility_matrix @ cross
    return np.linalg.solve(left, sign * mobility_matrix)


# Energy-dependent acoustic scattering: collision time ~ energy**(-1/2)
mean_time = gamma(2) / gamma(2.5)


def electron_transverse(s):
    x = s * s
    local_mobility = mu_e / (s * mean_time)
    weight = 2 * s * x**1.5 * np.exp(-x) / gamma(2.5)
    return weight * drift_tensor(-1, local_mobility * np.eye(2), B_weak)[1, 0]


acoustic_transverse = quad(electron_transverse, 0, 8, epsabs=1e-12)[0]
acoustic_factor = 3 * np.pi / 8
acoustic_null = acoustic_transverse / Th[1, 0]
assert np.isclose(acoustic_null, b**2 * acoustic_factor, rtol=1e-3)

# Equal populations in valleys elongated along the three cube axes
mass_long, mass_trans = 0.98, 0.19      # rough, free-electron masses
K = mass_long / mass_trans
small_B = 1e-5
valleys = [np.diag([1 / mass_long, 1 / mass_trans]),
           np.diag([1 / mass_trans, 1 / mass_long]),
           np.diag([1 / mass_trans, 1 / mass_trans])]
valley_tensor = sum(drift_tensor(-1, m, small_B) for m in valleys) / 3
valley_direct = -valley_tensor[1, 0] / (small_B * valley_tensor[0, 0]**2)
valley_factor = 3 * K * (K + 2) / (2 * K + 1)**2
assert np.isclose(valley_direct, valley_factor, rtol=1e-6)
electron_factor = acoustic_factor * valley_factor
hole_factor = 0.8                       # rough input
factor_null = null_ratio * electron_factor / hole_factor

# Sideways pair flow with edges that do not recombine pairs
thermal_voltage = kB * temperature / e
De, Dh = thermal_voltage * mu_e_cm, thermal_voltage * mu_h_cm


def pair_length(r):
    diffusion = thermal_voltage * mu_e_cm * mu_h_cm * (1 + r)
    diffusion /= r * mu_h_cm + mu_e_cm
    return np.sqrt(diffusion * lifetime)


def edge_condition(r, width):
    L = pair_length(r)
    t = 2 * L / width * np.tanh(width / (2 * L))
    return r - b**2 + t * r * (b**2 - 1) / (1 + r)


def edge_field(r, width, cells=4000):
    """Mean transverse field for unit n and unit E_x*B, from both fluxes."""
    h = width / cells
    D = sp.diags([-np.ones(cells), np.ones(cells)], [0, 1],
                 shape=(cells, cells + 1), format="csr") / h
    identity = sp.eye(cells, format="csr")
    hole_E, electron_E = r * mu_h_cm * identity, -mu_e_cm * identity
    hole_u, electron_u = -Dh * D, -De * D
    hole_0 = -r * mu_h_cm**2 * np.ones(cells)
    electron_0 = -mu_e_cm**2 * np.ones(cells)
    volume = np.full(cells + 1, h)
    volume[[0, -1]] /= 2
    divergence = -h * D.T
    matrix = sp.bmat([
        [hole_E - electron_E, hole_u - electron_u],
        [divergence @ hole_E,
         divergence @ hole_u + sp.diags(volume / lifetime)]], format="csc")
    right = np.concatenate([electron_0 - hole_0, -(divergence @ hole_0)])
    return spsolve(matrix, right)[:cells].mean()


edge_null = brentq(edge_condition, 1.1, 20, args=(width_cm,))
edge_direct = brentq(edge_field, 8, 11, args=(width_cm,), xtol=1e-7)
assert np.isclose(edge_direct, edge_null, rtol=1e-4)
narrow_width = 1e-3
narrow_null = brentq(edge_condition, 1.1, 20, args=(narrow_width,))
narrow_direct = brentq(lambda r: edge_field(r, narrow_width, 400),
                       2, 6, xtol=1e-7)
assert np.isclose(narrow_direct, narrow_null, rtol=1e-4)
assert abs(narrow_direct / b - 1) < 0.02

# Illuminated film: each absorbed photon adds one electron and one hole
injected = acceptors / (null_ratio - 1)
holes = acceptors + injected
light_null = brentq(lambda d: hall_from_tensors(
    (acceptors + d) * 1e6, d * 1e6, Th, Te, B_weak), 1e13, 1e15)
assert np.isclose(light_null, injected, rtol=1e-4)
conductivity = e * (holes * mu_h_cm + injected * mu_e_cm)
dark_hall = hall_weak(acceptors * 1e6, 0) * 1e6
dark_voltage = mu_h * B_example * field * width_cm * 1e3

# Sizes of neglected effects, using rough auxiliary values
warm_null = null_ratio * ((temperature + 10) / temperature)**(2 * (2.2 - 2.4))
hole_mass = 0.8
Nv = 2 * (2 * np.pi * hole_mass * const.m_e * kB * temperature
          / const.h**2)**1.5 * 1e-6
degeneracy = holes / (2**1.5 * Nv)
neutral_weight = 4 * holes / Nv * np.exp(0.045 / thermal_voltage)
neutral_fraction = neutral_weight / (1 + neutral_weight)
thermal_electrons = (1e10)**2 / acceptors
energy_time = 1e-12                     # s
carrier_heating = 2 * e * mu_e_cm * field**2 * energy_time / (3 * kB)
photon_energy = const.h * const.c / 1e-6
light_power = injected / lifetime * photon_energy
joule_power = conductivity * field**2
oxide_cm, oxide_conductivity = 2e-4, 0.014   # cm, W/(cm K)
lattice_heating = ((light_power + joule_power) * thickness_cm
                   * oxide_cm / oxide_conductivity)
breakdown_fraction = field / 3e5
assert max(degeneracy, neutral_fraction, breakdown_fraction) < 0.01
assert thermal_electrons / injected < 1e-6
assert max(carrier_heating, lattice_heating) < 0.1


def show(label, value, unit=""):
    print(f"{label}: {value:.5g} {unit}".rstrip())


show("Electron mobility", mu_e_cm, "cm2/(V s)")
show("Hole mobility", mu_h_cm, "cm2/(V s)")
show("Mobility ratio b", b)
show("Null density ratio p/n, formula", null_ratio)
show("Null density ratio p/n, trajectories", flight_null)
show("Hole share of current at null", 100 * hole_share, "%")
show("Temperature", temperature, "K")
show("Acceptor density", acceptors, "cm^-3")
show("Injected electron density at null", injected, "cm^-3")
show("Total hole density at null", holes, "cm^-3")
show("Conductivity at null", conductivity, "S/cm")
show("Dark Hall coefficient", dark_hall, "cm3/C")
for factor in (0.5, 1.0, 2.0):
    d = factor * injected
    # Suppress only floating-point residue at the analytic zero.
    value = hall_weak((acceptors + d) * 1e6, d * 1e6) * 1e6
    value = 0.0 if abs(value) < 1e-8 else value
    show(f"R_H at {factor:g} times null injection", value, "cm3/C")
show("R_H at p/n = b, same electron density",
     hall_weak(b * injected * 1e6, injected * 1e6) * 1e6, "cm3/C")
show("Drift field", field, "V/cm")
show("Magnetic field", B_example, "T")
show("Film width", width_cm * 10, "mm")
show("Film thickness", thickness_cm * 1e4, "um")
show("Pair lifetime", lifetime * 1e6, "us")
show("Dark Hall voltage magnitude", dark_voltage, "mV")
show("Electron mobility times B", mu_e * B_example)
show("Null ratio at example magnetic field", finite_null(B_example))
show("Null ratio at 5 T", strong_null)
show("Acoustic-scattering Hall factor", acoustic_factor)
show("Longitudinal electron mass, rough", mass_long, "m_e")
show("Transverse electron mass, rough", mass_trans, "m_e")
show("Electron-valley Hall factor", valley_factor)
show("Combined electron Hall factor", electron_factor)
show("Hole Hall factor, rough input", hole_factor)
show("Null ratio with these Hall factors", factor_null)
show("Pair diffusion length at null", pair_length(null_ratio) * 1e4, "um")
show("Null ratio, reflecting edges, example width", edge_null)
show("Narrow test width", narrow_width * 1e4, "um")
show("Null ratio, reflecting edges, narrow width", narrow_null)
show("Null ratio after 10 K warming, rough", warm_null)
show("Hole degeneracy correction", degeneracy)
show("Neutral acceptor fraction, rough", neutral_fraction)
show("Thermal electron density, rough", thermal_electrons, "cm^-3")
show("Electron heating, rough", carrier_heating, "K")
show("Absorbed light power density", light_power, "W/cm3")
show("Joule power density", joule_power, "W/cm3")
show("Lattice heating across oxide, rough", lattice_heating, "K")
show("Drift field / rough breakdown field", breakdown_fraction)
print("ALL CHECKS PASSED")
```

Output:

```
Electron mobility: 1400 cm2/(V s)
Hole mobility: 450 cm2/(V s)
Mobility ratio b: 3.1111
Null density ratio p/n, formula: 9.679
Null density ratio p/n, trajectories: 9.679
Hole share of current at null: 75.676 %
Temperature: 300 K
Acceptor density: 1e+15 cm^-3
Injected electron density at null: 1.1522e+14 cm^-3
Total hole density at null: 1.1152e+15 cm^-3
Conductivity at null: 0.10625 S/cm
Dark Hall coefficient: 6241.5 cm3/C
R_H at 0.5 times null injection: 2040 cm3/C
R_H at 1 times null injection: 0 cm3/C
R_H at 2 times null injection: -1645.9 cm3/C
R_H at p/n = b, same electron density: -9189.6 cm3/C
Drift field: 1 V/cm
Magnetic field: 0.1 T
Film width: 5 mm
Film thickness: 10 um
Pair lifetime: 1 us
Dark Hall voltage magnitude: 2.25 mV
Electron mobility times B: 0.014
Null ratio at example magnetic field: 9.6773
Null ratio at 5 T: 6.8248
Acoustic-scattering Hall factor: 1.1781
Longitudinal electron mass, rough: 0.98 m_e
Transverse electron mass, rough: 0.19 m_e
Electron-valley Hall factor: 0.86499
Combined electron Hall factor: 1.019
Hole Hall factor, rough input: 0.8
Null ratio with these Hall factors: 12.329
Pair diffusion length at null: 54.972 um
Null ratio, reflecting edges, example width: 9.5066
Narrow test width: 10 um
Null ratio, reflecting edges, narrow width: 3.1262
Null ratio after 10 K warming, rough: 9.5529
Hole degeneracy correction: 2.1959e-05
Neutral acceptor fraction, rough: 0.0014144
Thermal electron density, rough: 1e+05 cm^-3
Electron heating, rough: 1.0831e-05 K
Absorbed light power density: 22.888 W/cm3
Joule power density: 0.10625 W/cm3
Lattice heating across oxide, rough: 0.00032849 K
Drift field / rough breakdown field: 3.3333e-06
ALL CHECKS PASSED
```
